# Field-effect mobility and drift mobility when mobility depends on density: verification in Python

```python
"""
Result under test, for a gated two-dimensional channel at small drain bias,
with ideal contacts and e*dn = C_OX*dV_G:
    mu_FE = d(n*mu)/dn = mu + n*dmu/dn,
and for mu = MU_REF*(n/N_REF)**alpha:  mu_FE = (1 + alpha)*mu.
n      electron sheet density (cm^-2)
mu     drift mobility, sheet conductance/(e*n) (cm^2/Vs)
mu_FE  L/(W*C_OX*V_D) * dI_D/dV_G (cm^2/Vs)
The independent road is a chain of resistors whose node potentials are solved
self-consistently; its terminal current is differentiated numerically.
Lengths are in cm, capacitances in F/cm^2, energies in eV.
Device parameters are round values in the rough regime of monolayer MoS2 on SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

E = const.e
TEMP = 300.0
KT = const.k * TEMP / E
LENGTH, WIDTH, T_OX = 10e-4, 5e-4, 30e-7
KAPPA = 3.9
EPS_OX = KAPPA * const.epsilon_0 * 1e-2
C_OX = EPS_OX / T_OX
N_REF, MU_REF, ALPHA = 5e12, 40.0, 0.5
V_DRAIN = 0.1
MASS, DEGENERACY = 0.5, 4          # effective mass ratio; spin times valley
DOS = (DEGENERACY * MASS * const.m_e / (2 * np.pi * const.hbar**2)) * E * 1e-4
N_THERMAL = DOS * KT
D_TRAP = 1e12                      # traps per eV and cm^2
C_TRAP = E * D_TRAP
CONTACT_WIDTH_PRODUCT = 0.5        # ohm cm per contact (5 kohm um)
R_CONTACT = CONTACT_WIDTH_PRODUCT / WIDTH


def power_mobility(n, alpha=ALPHA):
    return MU_REF * (n / N_REF)**alpha


def gate_voltage(n, stats=False, c_trap=0.0):
    """Gate voltage, up to a constant, that holds density n at V = 0."""
    v = E * n / C_OX
    if stats:
        v = v + (1 + c_trap / C_OX) * KT * np.log(np.expm1(n / N_THERMAL))
    return v


def local_density(v_local, n_start, stats, c_trap):
    if not stats:
        return C_OX * v_local / E
    y = np.full_like(v_local, np.log(n_start))
    for _ in range(12):            # Newton iteration for ln(n)
        n = np.exp(y)
        x = n / N_THERMAL
        slope = E * n / C_OX + (1 + c_trap / C_OX) * KT * x / (-np.expm1(-x))
        y = y - (gate_voltage(n, True, c_trap) - v_local) / slope
    return np.exp(y)


def channel_current(v_gate, v_drain, mobility, n_start,
                    stats=False, c_trap=0.0, r_contact=0.0, cells=200):
    nodes = np.linspace(0.0, v_drain, cells + 1)
    for _ in range(300):
        middle = 0.5 * (nodes[1:] + nodes[:-1])
        n = local_density(v_gate - middle, n_start, stats, c_trap)
        r = (LENGTH / cells) / (WIDTH * E * n * mobility(n))
        current = v_drain / (r.sum() + 2 * r_contact)
        new = current * (r_contact + np.concatenate(([0.0], np.cumsum(r))))
        change = np.max(np.abs(new - nodes))
        nodes = new
        if change < 1e-12 * v_drain:
            return current
    raise RuntimeError("resistor chain did not converge")


def measure(n_source, mobility=power_mobility, v_drain=1e-4, step=0.01, **device):
    """Apparent mu_FE, apparent drift mobility, current, transconductance."""
    vg = gate_voltage(n_source, device.get("stats", False),
                      device.get("c_trap", 0.0))
    up, mid, down = [channel_current(vg + s, v_drain, mobility, n_source, **device)
                     for s in (step, 0.0, -step)]
    gm = (up - down) / (2 * step)
    scale = LENGTH / (WIDTH * v_drain)
    return gm * scale / C_OX, mid * scale / (E * n_source), mid, gm


# Power law, including zero and negative transconductance
for a in (-1.5, -1.0, -0.4, 0.0, 0.5, 1.3):
    fe, drift, _, _ = measure(N_REF, lambda n: power_mobility(n, a))
    assert abs(fe - (1 + a) * MU_REF) < 1e-4 * MU_REF
    assert abs(drift / MU_REF - 1) < 1e-4

# General relation for a mobility with a maximum at N_REF
def peaked(n):
    return 2 * MU_REF / (N_REF / n + n / N_REF)

for x in (0.3, 1.0, 3.0):
    log_slope = (1 / x - x) / (1 / x + x)
    fe = measure(x * N_REF, peaked)[0]
    assert abs(fe / (peaked(x * N_REF) * (1 + log_slope)) - 1) < 2e-4

# Recovery of drift mobility by integrating the measured mu_FE
n_low = 1e12
points, weights = np.polynomial.legendre.leggauss(8)
half = 0.5 * (N_REF - n_low)
integral = half * sum(w * measure(n_low + half * (p + 1))[0]
                      for p, w in zip(points, weights))
baseline = n_low * measure(n_low)[1]
recovered = (integral + baseline) / N_REF
without_baseline = integral / N_REF
assert abs(recovered / MU_REF - 1) < 1e-4
assert abs(1 - without_baseline / MU_REF - (n_low / N_REF)**(1 + ALPHA)) < 1e-4

# Zero-current intercept of the tangent, measured from the true threshold
overdrive = gate_voltage(N_REF)
fe0, drift0, i0, gm0 = measure(N_REF)
intercept = overdrive - i0 / gm0
assert abs(intercept - overdrive * ALPHA / (1 + ALPHA)) < 1e-3

# Large and small drain bias
for vd in (2.0, V_DRAIN):
    n_d = N_REF - C_OX * vd / E
    secant = (N_REF * MU_REF - n_d * power_mobility(n_d)) / (N_REF - n_d)
    assert abs(measure(N_REF, v_drain=vd)[0] / secant - 1) < 1e-4
fe_drain = measure(N_REF, v_drain=V_DRAIN)[0]
drain_estimate = -ALPHA * V_DRAIN / (2 * overdrive)
assert abs(fe_drain / fe0 - 1 - drain_estimate) < 1e-4

# Fermi statistics by quadrature, then gate efficiency with traps
fermi = KT * np.log(np.expm1(N_REF / N_THERMAL))
n_quad = quad(lambda en: DOS / (1 + np.exp((en - fermi) / KT)), 0, 40 * KT)[0]
assert abs(n_quad / N_REF - 1) < 1e-6

def quantum_capacitance(n):
    return E * DOS * (-np.expm1(-n / N_THERMAL))

def efficiency(n, c_trap):
    cq = quantum_capacitance(n)
    return cq / (C_OX + cq + c_trap)

n_weak = 5e10
fe_weak = measure(n_weak, v_drain=1e-5, step=1e-4, stats=True, c_trap=C_TRAP)[0]
weak_factor = fe_weak / ((1 + ALPHA) * power_mobility(n_weak))
assert abs(weak_factor / efficiency(n_weak, C_TRAP) - 1) < 1e-3
fe_stats = measure(N_REF, stats=True)[0]
fe_traps = measure(N_REF, stats=True, c_trap=C_TRAP)[0]
assert abs(fe_stats / (fe0 * efficiency(N_REF, 0.0)) - 1) < 1e-4
assert abs(fe_traps / (fe0 * efficiency(N_REF, C_TRAP)) - 1) < 1e-4

# Contact resistance: one power in apparent drift mobility, two in apparent mu_FE
r_channel = LENGTH / (WIDTH * E * N_REF * MU_REF)
share = r_channel / (r_channel + 2 * R_CONTACT)
fe_contact, drift_contact, _, _ = measure(N_REF, r_contact=R_CONTACT)
assert abs(drift_contact / (MU_REF * share) - 1) < 1e-4
assert abs(fe_contact / ((1 + ALPHA) * MU_REF * share**2) - 1) < 1e-4

# Drain bias, statistics, traps and contacts together
fe_all, drift_all, i_all, _ = measure(N_REF, v_drain=V_DRAIN, stats=True,
                                    c_trap=C_TRAP, r_contact=R_CONTACT)

# Oxide field and tunnelling through a triangular barrier
field = E * N_REF / EPS_OX
barrier, tunnel_mass = 3.2, 0.4
field_si = field * 100
exit_nm = barrier / field_si * 1e9
assert exit_nm * 1e-7 < T_OX

def decay(x_nm):
    energy = max(barrier - field_si * x_nm * 1e-9, 0.0) * E
    return 2e-9 * np.sqrt(2 * tunnel_mass * const.m_e * energy) / const.hbar

exponent = quad(decay, 0, exit_nm)[0]
closed = (4 * np.sqrt(2 * tunnel_mass * const.m_e) * (barrier * E)**1.5
          / (3 * const.hbar * E * field_si))
assert abs(exponent / closed - 1) < 1e-6

# Other sizes
speed = MU_REF * V_DRAIN / LENGTH
thermal_speed = 100 * np.sqrt(const.k * TEMP / (MASS * const.m_e))
broadening = const.hbar / (MU_REF * 1e-4 * MASS * const.m_e)
oxide_heat_conductivity = 0.014    # W/(cm K), rough
heating = i_all * V_DRAIN * T_OX / (oxide_heat_conductivity * WIDTH * LENGTH)
threshold_error = 0.3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", TEMP, "K")
show("Channel length", LENGTH * 1e4, "um")
show("Channel width", WIDTH * 1e4, "um")
show("Oxide thickness", T_OX * 1e7, "nm")
show("Oxide relative permittivity", KAPPA)
show("Oxide capacitance", C_OX * 1e9, "nF/cm2")
show("Reference density", N_REF, "cm^-2")
show("Overdrive at reference density", overdrive, "V")
show("Exponent alpha", ALPHA)
show("Drain bias", V_DRAIN, "V")
for n in (2.5e12, 5e12, 1e13):
    print(f"n = {n:.2e} cm^-2: mu = {power_mobility(n):.2f}, "
          f"mu_FE formula = {(1 + ALPHA) * power_mobility(n):.2f}, "
          f"chain = {measure(n)[0]:.2f} cm2/Vs")
show("Tangent intercept above true threshold", intercept, "V")
show("Lower integration density", n_low, "cm^-2")
show("Recovered drift mobility", recovered, "cm2/Vs")
show("Same without baseline", without_baseline, "cm2/Vs")
show("Effective mass", MASS, "electron masses")
show("Spin-valley degeneracy", DEGENERACY)
show("Fermi level from band edge", fermi * 1000, "meV", ".2f")
show("Quantum capacitance", quantum_capacitance(N_REF) * 1e6, "uF/cm2")
show("Trap density (rough input)", D_TRAP, "eV^-1 cm^-2")
show("Trap capacitance", C_TRAP * 1e9, "nF/cm2")
show("Contact resistance times width, each", CONTACT_WIDTH_PRODUCT * 10, "kohm um")
show("Channel resistance", r_channel / 1000, "kohm")
show("Two contacts", 2 * R_CONTACT / 1000, "kohm")
show("mu_FE change, finite drain bias", 100 * (fe_drain / fe0 - 1), "%", ".3f")
show("Leading drain-bias estimate", 100 * drain_estimate, "%", ".3f")
show("mu_FE change, quantum capacitance", 100 * (fe_stats / fe0 - 1), "%", ".3f")
show("mu_FE change, with traps too", 100 * (fe_traps / fe0 - 1), "%", ".3f")
show("mu_FE change, contacts", 100 * (fe_contact / fe0 - 1), "%", ".2f")
show("Apparent drift mobility change, contacts", 100 * (drift_contact / drift0 - 1), "%", ".2f")
show("Low test density", n_weak, "cm^-2")
show("Gate efficiency there, with traps", weak_factor)
show("Combined apparent mu_FE", fe_all, "cm2/Vs")
show("Combined apparent drift mobility", drift_all, "cm2/Vs")
show("Combined apparent ratio", fe_all / drift_all)
show("Combined drain current", i_all * 1e6, "uA")
show("Threshold uncertainty (input)", threshold_error, "V")
show("Threshold uncertainty/overdrive", 100 * threshold_error / overdrive, "%")
show("Oxide field at reference density, mobile charge only", field / 1e6, "MV/cm")
show("Oxide field at 1e13 cm^-2, mobile charge only", E * 1e13 / EPS_OX / 1e6, "MV/cm")
show("Tunnel barrier (rough input)", barrier, "eV")
show("Tunnel mass (rough input)", tunnel_mass, "electron masses")
show("Tunnelling exponent at reference density, mobile charge only", exponent)
show("Drift speed", speed, "cm/s")
show("Drift speed/thermal speed", speed / thermal_speed)
show("Temperature rise across oxide", heating, "K")
show("Level broadening hbar/tau at reference density", broadening * 1000, "meV")
show("Thermal energy", KT * 1000, "meV")
show("Oxide thickness/channel width", T_OX / WIDTH)
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Channel length: 10 um
Channel width: 5 um
Oxide thickness: 30 nm
Oxide relative permittivity: 3.9
Oxide capacitance: 115.1 nF/cm2
Reference density: 5e+12 cm^-2
Overdrive at reference density: 6.96 V
Exponent alpha: 0.5
Drain bias: 0.1 V
n = 2.50e+12 cm^-2: mu = 28.28, mu_FE formula = 42.43, chain = 42.43 cm2/Vs
n = 5.00e+12 cm^-2: mu = 40.00, mu_FE formula = 60.00, chain = 60.00 cm2/Vs
n = 1.00e+13 cm^-2: mu = 56.57, mu_FE formula = 84.85, chain = 84.85 cm2/Vs
Tangent intercept above true threshold: 2.32 V
Lower integration density: 1e+12 cm^-2
Recovered drift mobility: 40 cm2/Vs
Same without baseline: 36.42 cm2/Vs
Effective mass: 0.5 electron masses
Spin-valley degeneracy: 4
Fermi level from band edge: -13.69 meV
Quantum capacitance: 24.8 uF/cm2
Trap density (rough input): 1e+12 eV^-1 cm^-2
Trap capacitance: 160.2 nF/cm2
Contact resistance times width, each: 5 kohm um
Channel resistance: 62.42 kohm
Two contacts: 2 kohm
mu_FE change, finite drain bias: -0.360 %
Leading drain-bias estimate: -0.359 %
mu_FE change, quantum capacitance: -0.462 %
mu_FE change, with traps too: -1.098 %
mu_FE change, contacts: -6.11 %
Apparent drift mobility change, contacts: -3.10 %
Low test density: 5e+10 cm^-2
Gate efficiency there, with traps: 0.5289
Combined apparent mu_FE: 55.55 cm2/Vs
Combined apparent drift mobility: 38.36 cm2/Vs
Combined apparent ratio: 1.448
Combined drain current: 1.536 uA
Threshold uncertainty (input): 0.3 V
Threshold uncertainty/overdrive: 4.311 %
Oxide field at reference density, mobile charge only: 2.32 MV/cm
Oxide field at 1e13 cm^-2, mobile charge only: 4.64 MV/cm
Tunnel barrier (rough input): 3.2 eV
Tunnel mass (rough input): 0.4 electron masses
Tunnelling exponent at reference density, mobile charge only: 106.6
Drift speed: 4000 cm/s
Drift speed/thermal speed: 0.0004195
Temperature rise across oxide: 6.585e-05 K
Level broadening hbar/tau at reference density: 57.88 meV
Thermal energy: 25.85 meV
Oxide thickness/channel width: 0.006
all assertions hold
```
